\section*{Why does equal dwell in every zone wear a polishing pad evenly?}

\textbf{Question.} I am setting up the conditioner sweep for a chemical-mechanical polishing pad. The conditioner is a small disc that does not rotate. It is pressed on the pad with a load of 30 N and moves outward along a radius, from 60 mm to 360 mm from the pad centre, while the pad turns at 1.5 revolutions per second. The recipe divides this path into ten zones of equal width, and the disc crosses each zone at steady speed. At present every zone has the same dwell time, 1 s.

This looks wrong to me. The outermost zone has 4.60 times the area of the innermost one, so I would expect it to need 4.60 times the dwell. A colleague says that equal dwell times already give a flat pad. Who is right, and can it be shown in more than one way?

\bigskip
\textbf{Answer.} Your colleague is right. The outer zone does have more area, but the pad also slides under the conditioner faster there, by the same factor. The two effects cancel, and what remains is the radial speed of the sweep.

Let $F$ be the load, $\Omega$ the angular speed of the pad, $u$ the radial speed of the conditioner, and $K$ the wear coefficient, defined as pad volume removed per unit load and unit sliding distance. One pass means one outward sweep. The depth $h$ is the mean over all angles around the pad at a given radius. The result is
\begin{equation}
h=\frac{KF\Omega}{2\pi u},
\label{eq:result}
\end{equation}
for a conditioner that is small compared with its distance from the pad centre and a radial speed that is small compared with the speed of the pad beneath it. The radius does not appear, so constant $u$ gives constant $h$. Equal zone widths $w$ and equal dwell times $t_z$ mean $u=w/t_z$ in every zone, which is constant radial speed.

Here are two derivations. The first balances the removed volume ring by ring. The second follows a single point of the pad and adds up what happens to it.

\subsection*{Route 1: volume balance on a ring}

Treat the load as concentrated at one radius $r$. By the Archard wear law, the volume removed per unit time is load times sliding speed times $K$:
\begin{equation}
\frac{dV}{dt}=KFv .
\end{equation}
Seen from the pad, the conditioner has an azimuthal velocity of magnitude $\Omega r$ and a radial velocity $u$. These are perpendicular, so
\begin{equation}
v=\sqrt{\Omega^2r^2+u^2}.
\end{equation}
For $u\ll\Omega r$ this becomes $v=\Omega r$.

Now take the ring between $r$ and $r+dr$. The conditioner spends the time $dt=dr/u$ in it and removes the volume
\begin{equation}
dV=KF\,\Omega r\,\frac{dr}{u}.
\end{equation}
The ring has the area $dA=2\pi r\,dr$. The mean depth removed from it is therefore
\begin{equation}
h(r)=\frac{dV}{dA}=\frac{KF\,\Omega r\,dr/u}{2\pi r\,dr}=\frac{KF\Omega}{2\pi u}.
\end{equation}
The factor $r$ in the numerator comes from the sliding speed, and the one in the denominator from the circumference. They cancel.

The same steps hold if $u$ varies with radius, since the ring sees the local speed alone:
\begin{equation}
h(r)=\frac{KF\Omega}{2\pi u(r)} .
\label{eq:local}
\end{equation}
So, within these premises, the converse is true as well: if $h$ is the same at all radii, $u$ must be the same at all radii.

If the radial part of the sliding speed is kept, the depth becomes
\begin{equation}
h(r)=\frac{KF\Omega}{2\pi u}\sqrt{1+\left(\frac{u}{\Omega r}\right)^2}.
\end{equation}
The square root falls with increasing $r$, so it is largest at the inner end of the sweep. With your settings $u$ is 30 mm/s, and the root exceeds 1 by 0.14\,\% there.

\subsection*{Route 2: the history of one pad point}

This route starts from the local form of the wear law, the Preston equation. A pad point under pressure $p$ and sliding speed $v$ loses depth at the rate $Kpv$. The conditioner now has a finite size.

Put the origin at the pad centre and let the conditioner move along the positive horizontal axis, with its centre at distance $R(t)=r_{\mathrm{in}}+ut$. Let $x$ and $y$ be the radial and transverse offsets from the conditioner centre. The contact pressure $p(x,y)$ travels unchanged with the conditioner, vanishes outside a circle of radius $a$, and carries the load:
\begin{equation}
\iint p(x,y)\,dx\,dy=F .
\end{equation}

A pad point at radius $s$ that starts at angle $\varphi$ is at angle $\theta=\varphi+\Omega t$ at time $t$. Its offsets from the conditioner centre are
\begin{equation}
x=s\cos\theta-R(t),\qquad y=s\sin\theta .
\label{eq:map}
\end{equation}
With the sliding speed $\Omega s$, the depth it loses during a pass of duration $T$ is
\begin{equation}
h(s,\varphi)=\int_0^{T}K\,\Omega s\;p\bigl(s\cos\theta-R(t),\,s\sin\theta\bigr)\,dt .
\end{equation}

Average over the starting angle $\varphi$. At each fixed time, $\theta$ then runs once around the circle. Replacing $dt$ by $dR/u$ gives
\begin{equation}
h(s)=\frac{K\Omega}{2\pi u}\int dR\int_{-\pi}^{\pi}s\,p\,d\theta .
\label{eq:double}
\end{equation}

The double integral is nearly an integral of pressure over contact area. To see this, change variables from $(R,\theta)$ to $(x,y)$ with (\ref{eq:map}). At fixed $s$ the Jacobian determinant is $-s\cos\theta$, so
\begin{equation}
dx\,dy=s\cos\theta\;dR\,d\theta .
\end{equation}
If the conditioner never reaches the pad centre, $a<r_{\mathrm{in}}$, then $s\cos\theta=R+x$ is positive throughout the contact and $\cos\theta=\sqrt{1-y^2/s^2}$. Hence
\begin{equation}
h(s)=\frac{K\Omega}{2\pi u}\iint\frac{p(x,y)}{\sqrt{1-y^2/s^2}}\,dx\,dy .
\label{eq:finite}
\end{equation}

The integral covers the whole contact if the sweep carries every part of it over the radius $s$. A point in contact lies within $a$ of the conditioner centre, so the triangle inequality gives $|R-s|\le a$. The condition is therefore
\begin{equation}
r_{\mathrm{in}}+a\le s\le r_{\mathrm{out}}-a .
\end{equation}

Since $|y|\le a$ in the contact and $p\ge0$, the integral in (\ref{eq:finite}) lies between $F$ and $F/\sqrt{1-a^2/s^2}$. For $a\ll s$ both bounds tend to $F$, and
\begin{equation}
h=\frac{KF\Omega}{2\pi u},
\end{equation}
which is (\ref{eq:result}) again.

The cancellation looks different here. Hold the conditioner still for one revolution. A pad point then loses the depth $K\int p\,s\,d\theta$, the pressure integrated along its path under the disc. A faster point wears faster but leaves the disc sooner, so its speed drops out. Every point, near or far from the centre, makes one such revolution in the time $2\pi/\Omega$. Slow radial motion gives it more revolutions within reach of the disc, hence the factor $1/u$.

For uniform pressure, expanding the root in (\ref{eq:finite}) and using the disc average $\langle y^2\rangle=a^2/4$ gives the first correction for finite size:
\begin{equation}
h(s)=\frac{KF\Omega}{2\pi u}\left(1+\frac{a^2}{8s^2}+\dots\right).
\end{equation}
Take a disc radius of 20 mm, an assumed value since you do not state one. Evaluating (\ref{eq:finite}) in full, the depth exceeds (\ref{eq:result}) by 0.80\,\% at $s=$ 80 mm and by 0.043\,\% at $s=$ 340 mm, the two ends of the fully covered range.

\subsection*{Your ten zones in numbers}

Each zone is 30 mm wide. I assume $K=$ 0.1 mm$^3$/(N\,m), so the volumes and depths below belong to this model pad. At steady speed the mean radius during a zone's dwell is its mid-radius $r_j$. The volume removed in zone $j$ is then $KF\Omega r_jt_z$, and the zone area is $2\pi r_jw$. For the first and last zones, with (\ref{eq:result}) and its premises:

\begin{center}
\begin{tabular}{lrr}
 & Zone 1 & Zone 10\\
\hline
Mid-radius (mm) & 75 & 345\\
Sliding speed at mid-radius (m/s) & 0.707 & 3.25\\
Volume removed per pass (mm$^3$) & 2.12 & 9.75\\
Zone area (cm$^2$) & 141 & 650\\
Depth removed per pass (nm) & 150 & 150
\end{tabular}
\end{center}

Now try your proposal, with dwell proportional to zone area and the total time unchanged. Since the widths are equal, area is proportional to mid-radius. The ten mid-radii add up to $10\,r_m$ with $r_m=(r_{\mathrm{in}}+r_{\mathrm{out}})/2$, so the dwell times are $t_j=t_z\,r_j/r_m$. The radial speed in zone $j$ is $w/t_j$, and (\ref{eq:local}) gives
\begin{equation}
h_j=\frac{KF\Omega\,t_j}{2\pi w}=\frac{KF\Omega\,t_z}{2\pi w}\,\frac{r_j}{r_m}.
\end{equation}
Zone 1 would lose 53.6 nm per pass and zone 10 would lose 246 nm. The extra dwell corrects for the area a second time, after the sliding speed has already done so, and the pad wears down towards its edge.

\subsection*{What each route assumes}

\textbf{Both routes} take $K$, $F$ and $\Omega$ as constant during the pass, with $K$ independent of radius, pressure and sliding speed. The conditioner does not rotate, so the motion of the pad sets the sliding speed, and the sweep follows a straight line through the pad centre. Both results are means over angle and say nothing about variations around a ring.

\textbf{Route 1} assumes the Archard law for the total volume and a load concentrated at one radius. It needs no pressure distribution. It allows $u$ to vary with radius, and the condition $u\ll\Omega r$ can be dropped by keeping the square root.

\textbf{Route 2} assumes the Preston equation at each point, a pressure distribution that travels unchanged with the conditioner, and constant $u$. It takes the sliding speed as $\Omega s$, which again requires $u\ll\Omega s$. The contact may have any shape within the radius $a$, provided that $a<r_{\mathrm{in}}$ and that $s$ lies at least $a$ inside both ends of the sweep. The smallness of the conditioner enters in the last step, $a\ll s$.